# Precursor residence times at 473 K for two adsorption energies: test program

```python
# Result under test: a molecule held in a well of depth E leaves at the rate
# k = nu*exp(-E/kT), so its mean residence time is tau = exp(E/kT)/nu.
# Symbols: E adsorption energy (positive, eV), T temperature, kT thermal energy,
# nu attempt frequency, r arrival rate per empty site, theta site coverage.
# The formulas are compared with phase-space integrals, with the outward flux
# from a truncated harmonic well, and with time integration of rate equations.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

T = 473.0
nu = 1.0e13
energies = [0.3, 0.8]
arrival_rate = 1.0e4
pulse_time = 0.1
purge_time = 1.0
target_time = 1.0
kT_joule = const.k * T
kT = kT_joule / const.e


def residence_time(energy):
    return np.exp(energy / kT) / nu


def integral(function, low, high):
    return quad(function, low, high, epsabs=0.0, epsrel=1e-10, limit=300)[0]


def fraction_above(energy):
    """Thermal fraction of a harmonic oscillator with total energy above E,
    integrated over position (in thermal widths) and momentum."""
    edge = np.sqrt(2 * energy / kT)

    def integrand(x):
        gap = max(edge**2 - x**2, 0.0)
        return np.exp(-x**2 / 2) / np.sqrt(2 * np.pi) * erfc(np.sqrt(gap / 2))

    return 2 * integral(integrand, 0.0, edge) + erfc(edge / np.sqrt(2))


def flux_rate(energy, mass_u=72.0, frequency=nu):
    """Outward thermal flux at the edge of a harmonic well cut off at V = E,
    divided by the population inside the well; SI units throughout."""
    mass = mass_u * const.atomic_mass
    spring = mass * (2 * np.pi * frequency)**2
    width = np.sqrt(kT_joule / spring)
    speed = np.sqrt(kT_joule / mass)
    edge = np.sqrt(2 * energy * const.e / spring)

    def position_weight(z):
        return np.exp(-spring * z**2 / (2 * kT_joule))

    def velocity_weight(v):
        return np.exp(-mass * v**2 / (2 * kT_joule))

    population = integral(position_weight, -12 * width, edge)
    velocity_norm = integral(velocity_weight, -12 * speed, 12 * speed)
    outward = integral(lambda v: v * velocity_weight(v), 0.0, 12 * speed)
    return position_weight(edge) / population * outward / velocity_norm


taus, coverages, clear_times, deviations = [], [], [], []
for energy in energies:
    tau = residence_time(energy)

    # Thermal fraction above the escape energy
    assert abs(fraction_above(energy) / np.exp(-energy / kT) - 1) < 1e-6

    # Escape rate; the tolerance covers the population cut off by the edge
    rate = flux_rate(energy)
    deviation = rate * tau - 1
    assert abs(deviation) < 1e-4
    assert abs(flux_rate(energy, mass_u=18.0) / rate - 1) < 1e-7

    # Mean of the lifetime distribution built from the flux rate
    mean_life = integral(lambda t: t * rate * np.exp(-rate * t), 0, 40 / rate)
    assert abs(mean_life / tau - 1) < 1e-4

    # Coverage at the end of a pulse that starts on an empty surface
    theta = arrival_rate * tau / (1 + arrival_rate * tau)
    pulse = solve_ivp(
        lambda t, y: arrival_rate * (1 - y) - rate * y,
        (0, pulse_time), [0.0], method="Radau", rtol=1e-8, atol=1e-14)
    assert pulse.success
    assert abs(pulse.y[0, -1] / theta - 1) < 2e-4

    # Millionfold fall of the coverage once arrival stops; the small rate
    # deviation is multiplied by ln(1e6), hence the tolerance
    clear_time = tau * np.log(1e6)
    purge = solve_ivp(
        lambda t, y: -rate * y, (0, clear_time), [1.0],
        method="Radau", rtol=1e-8, atol=1e-14)
    assert purge.success
    assert abs(purge.y[0, -1] / 1e-6 - 1) < 2e-3
    assert clear_time < purge_time

    taus.append(tau)
    coverages.append(theta)
    clear_times.append(clear_time)
    deviations.append(deviation)

# Ratio of residence times, also at a tenfold lower common attempt frequency
ratio = np.exp((energies[1] - energies[0]) / kT)
for frequency in (nu, nu / 10):
    flux_ratio = (flux_rate(energies[0], frequency=frequency)
                  / flux_rate(energies[1], frequency=frequency))
    assert abs(flux_ratio / ratio - 1) < 1e-4
assert coverages[1] / coverages[0] < ratio

# Sensitivity to the energy, and energy shift that offsets a tenfold nu
factor_tenth = np.exp(0.1 / kT)
flux_factor = flux_rate(0.8) / flux_rate(0.9)
assert abs(flux_factor / factor_tenth - 1) < 1e-4
shift = kT * np.log(10)
shifted_rate = flux_rate(0.8 + shift, frequency=10 * nu)
assert abs(shifted_rate / flux_rate(0.8) - 1) < 1e-4

# Energy needed for a chosen mean residence time
energy_needed = kT * np.log(nu * target_time)
root = brentq(lambda e: np.log(flux_rate(e) * target_time), 0.9, 1.5)
assert abs(root - energy_needed) < 1e-5

print(f"temperature: {T:.0f} K")
print(f"attempt frequency: {nu:.1e} 1/s")
print(f"thermal energy kT: {kT:.5f} eV")
for i, energy in enumerate(energies):
    print(f"--- adsorption energy: {energy:.1f} eV")
    print(f"E/kT: {energy / kT:.3f}")
    print(f"escape probability per period: {np.exp(-energy / kT):.3e}")
    print(f"desorption rate: {1 / taus[i]:.3e} 1/s")
    print(f"mean residence time: {taus[i]:.3e} s")
    print(f"relative rate change from well cutoff: {deviations[i]:.1e}")
    print(f"arrival rate times residence time: {arrival_rate * taus[i]:.3e}")
    print(f"steady coverage in pulse: {coverages[i]:.3e}")
    print(f"time for millionfold fall in purge: {clear_times[i]:.3e} s")
print("--- comparison")
print(f"residence time at 0.3 eV, converted: {taus[0] * 1e9:.3f} ns")
print(f"residence time at 0.8 eV, converted: {taus[1] * 1e6:.1f} microseconds")
print(f"energy difference over kT: {(energies[1] - energies[0]) / kT:.3f}")
print(f"ratio of residence times: {ratio:.3e}")
print(f"ratio of steady coverages: {coverages[1] / coverages[0]:.3e}")
print(f"factor in time per 0.1 eV: {factor_tenth:.2f}")
print(f"energy shift offsetting tenfold nu: {shift:.4f} eV")
print(f"arrival rate per empty site: {arrival_rate:.1e} 1/s")
print(f"pulse duration: {pulse_time:.1f} s")
print(f"purge duration: {purge_time:.1f} s")
print(f"target mean residence time: {target_time:.1f} s")
print(f"energy needed for target time: {energy_needed:.3f} eV")
print("all assertions hold")
```

Output:

```
temperature: 473 K
attempt frequency: 1.0e+13 1/s
thermal energy kT: 0.04076 eV
--- adsorption energy: 0.3 eV
E/kT: 7.360
escape probability per period: 6.361e-04
desorption rate: 6.361e+09 1/s
mean residence time: 1.572e-10 s
relative rate change from well cutoff: 6.2e-05
arrival rate times residence time: 1.572e-06
steady coverage in pulse: 1.572e-06
time for millionfold fall in purge: 2.172e-09 s
--- adsorption energy: 0.8 eV
E/kT: 19.627
escape probability per period: 2.993e-09
desorption rate: 2.993e+04 1/s
mean residence time: 3.341e-05 s
relative rate change from well cutoff: 1.9e-10
arrival rate times residence time: 3.341e-01
steady coverage in pulse: 2.505e-01
time for millionfold fall in purge: 4.616e-04 s
--- comparison
residence time at 0.3 eV, converted: 0.157 ns
residence time at 0.8 eV, converted: 33.4 microseconds
energy difference over kT: 12.267
ratio of residence times: 2.125e+05
ratio of steady coverages: 1.593e+05
factor in time per 0.1 eV: 11.63
energy shift offsetting tenfold nu: 0.0939 eV
arrival rate per empty site: 1.0e+04 1/s
pulse duration: 0.1 s
purge duration: 1.0 s
target mean residence time: 1.0 s
energy needed for target time: 1.220 eV
all assertions hold
```
